# Cheung's Line for a Forward Diode with Series Resistance: verification in Python

```python
# Result under test: for I = I0*(exp((V - I*R)/a) - 1), with a = n*k*T/e,
#   dV/d(ln I) = I*R + a*I/(I + I0)  ->  I*R + a   when I >> I0.
# V terminal voltage, I current, R series resistance, n ideality factor,
# I0 saturation current, T temperature. SI units inside, engineering units in print.
# The second half sizes neglected effects for a thin-film oxide Schottky diode.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

q, kB, hbar = const.e, const.k, const.hbar
T, n, I0, R = 300.0, 1.2, 1e-11, 500.0
area, donors, mobility = 1e-8, 1e23, 1e-3
mass, eps = 0.34 * const.m_e, 10 * const.epsilon_0
film = 200e-9
glass_conductivity = 1.0
vt = kB * T / q
a = n * vt


def solve_current(V, scale=a, saturation=I0):
    """Root of the original implicit diode law."""
    def law(I):
        return I - saturation * np.expm1((V - I * R) / scale)
    return brentq(law, 0.0, V / R, xtol=1e-24, rtol=1e-14, maxiter=1000)


def log_derivative(V, h, scale=a, saturation=I0):
    up = solve_current(V + h, scale, saturation)
    down = solve_current(V - h, scale, saturation)
    return 2 * h / np.log(up / down)


print(f"Temperature {T:.0f} K, thermal voltage kT/e {vt*1e3:.3f} mV")
print(f"Input n {n:.2f}, I0 {I0*1e12:.1f} pA, R {R:.0f} ohm")
print(f"Input intercept nkT/e {a*1e3:.3f} mV")
print(f"Current where IR = nkT/e: {a/R*1e6:.2f} uA")

# Exact derivative against finite differences of the solved curve
print("Exact check: V (V), I (A), numerical dV/dlnI (mV), straight line (mV)")
for V in (0.02, 0.10, 0.20, 0.50, 0.90):
    I = solve_current(V)
    numeric = log_derivative(V, 1e-4)
    exact = I * R + a * I / (I + I0)
    assert abs(numeric / exact - 1) < 1e-4
    print(f"  {V:.2f}  {I:.4e}  {numeric*1e3:.3f}  {(I*R + a)*1e3:.3f}")
assert abs(log_derivative(0.02, 1e-4) / a - 1) > 0.3  # line fails near zero bias

# Readings at equal voltage steps, analysed as measured data would be
step = 0.01
volts = np.linspace(0.46, 0.62, 17)
amps = np.array([solve_current(V) for V in volts])
ordinate = np.array([log_derivative(V, step) for V in volts])
slope, intercept = np.polyfit(amps, ordinate, 1)
print("Readings 10 mV apart: V (V), I (uA), dV/dlnI (mV)")
for j in range(0, 17, 4):
    print(f"  {volts[j]:.2f}  {amps[j]*1e6:.3f}  {ordinate[j]*1e3:.3f}")
I0_found = amps[8] * np.exp(-(volts[8] - amps[8] * slope) / intercept)
assert abs(slope / R - 1) < 0.005      # finite voltage step
assert abs(intercept / a - 1) < 0.005  # finite voltage step
assert abs(I0_found / I0 - 1) < 0.05   # exponential magnifies the fit error
print(f"Fitted slope {slope:.2f} ohm, intercept {intercept*1e3:.3f} mV")
print(f"Fitted n {intercept/vt:.4f}, recovered I0 {I0_found*1e12:.2f} pA")
print(f"Apparent n at 0.62 V if R is ignored: {ordinate[-1]/vt:.2f}")

ordinate10 = np.array([2 * step / np.log10(solve_current(V + step)
                      / solve_current(V - step)) for V in volts])
slope10, intercept10 = np.polyfit(amps, ordinate10, 1)
assert abs(slope10 / (R * np.log(10)) - 1) < 0.005
print(f"With log10: slope {slope10:.1f} ohm, intercept {intercept10*1e3:.2f} mV")

# Barrier parameters of the film; potentials in volts
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
v_emission = np.sqrt(kB * T / (2 * np.pi * mass))
fermi_depth = vt * np.log(Nc / donors)


def width(psi):
    return np.sqrt(2 * eps * psi / (q * donors))


def field(psi):
    return 2 * psi / width(psi)


def v_diffusion(psi):
    s = np.sqrt(psi / vt)
    return mobility * vt / (width(psi) * dawsn(s) / s)


def supply(psi):
    return 1 / (1 + v_emission / v_diffusion(psi))


def lowering(psi):
    return np.sqrt(q * field(psi) / (4 * np.pi * eps))


def image(psi):
    return np.exp(lowering(psi) / vt)


E00 = 0.5 * hbar * np.sqrt(donors / (mass * eps))  # volts


def wkb(u, psi):
    """Exponent at depth psi*u^2 below the top of a parabolic barrier."""
    return psi / E00 * (u - (1 - u**2) * np.arctanh(u))


u_grid = np.linspace(0, 1 - 1e-9, 3001)


def tunnelling(psi):
    p = np.atleast_1d(psi)[:, None]
    weight = np.exp(p * u_grid**2 / vt - wkb(u_grid, p)) * 2 * p * u_grid / vt
    return 1 + trapezoid(weight, u_grid, axis=1)


def saturation_excess(phi):
    return np.log(area * q * Nc * v_emission * supply(phi - fermi_depth)
                  / I0) - phi / vt


phi0 = brentq(saturation_excess, 0.4, 1.2)
psi0 = phi0 - fermi_depth

# Independent checks of the three barrier formulas
psi_t = 0.26
W = width(psi_t)
barrier_sum = quad(lambda x: np.exp(psi_t * ((1 - x / W)**2 - 1) / vt) / W,
                   0, W, points=[W / 10], epsabs=0, epsrel=1e-9)[0] * W
assert abs(mobility * vt / barrier_sum / v_diffusion(psi_t) - 1) < 1e-6
u_t = 0.6
turn = 1 - np.sqrt(1 - u_t**2)
action = quad(lambda z: np.sqrt(max((1 - z)**2 - 1 + u_t**2, 0)), 0, turn)[0]
action *= 2 * W * np.sqrt(2 * mass * q * psi_t) / hbar
assert abs(action / wkb(u_t, psi_t) - 1) < 1e-5
top = minimize_scalar(lambda z: q / (16 * np.pi * eps * z * 1e-9)
                      + field(psi_t) * z * 1e-9
                      - q * donors * (z * 1e-9)**2 / (2 * eps),
                      bounds=(0.2, 10), method="bounded")
assert abs(top.fun / lowering(psi_t) - 1) < 0.05  # formula takes constant field

# Fuller curves, each analysed with the same straight line
vj = np.linspace(0.40, 0.65, 1001)
psi = psi0 - vj / n
assert psi.min() > 0


def fuller_curve(factor):
    ratio = factor(psi) / factor(np.array([psi0]))
    current = I0 * ratio * np.exp(vj / a)
    y = np.gradient(vj + current * R, np.log(current))
    return current, y


def line_fit(current, y):
    use = (current >= 20e-6) & (current <= 200e-6)
    assert use.sum() > 50
    s, c = np.polyfit(current[use], y[use], 1)
    return s, c / vt


base = line_fit(*fuller_curve(lambda p: np.ones_like(p)))
assert abs(base[0] / R - 1) < 1e-3 and abs(base[1] / n - 1) < 1e-3

# Field-limited estimate of the bias-dependent prefactor, at mid window
current, y = fuller_curve(supply)
mid = np.argmin(abs(current - 80e-6))
load = v_emission / v_diffusion(psi[mid])
log_slope = -load / (1 + load) / (2 * n * psi[mid])
local = y[mid] - current[mid] * R
assert abs(local * (1 / a + log_slope) - 1) < 0.01
assert local / a > 1.02  # the effect is larger than the test tolerance

print(f"Zero-bias barrier {phi0:.3f} eV, band bending {psi0:.3f} eV")
psi_low, psi_high = (psi0 - vt * np.log(I / I0) for I in (20e-6, 200e-6))
print(f"Band bending at 20 and 200 uA (constant prefactor): {psi_low:.3f}, {psi_high:.3f} eV")
print(f"Emission velocity {v_emission*100:.2e} cm/s")
print(f"Diffusion velocity at 200 uA (constant prefactor) {v_diffusion(psi_high)*100:.2e} cm/s")
print(f"Image lowering at 200 uA (constant prefactor) {lowering(psi_high)*1e3:.1f} meV")
print(f"Tunnelling energy E00 {E00*1e3:.2f} meV")
print("Lines fitted to fuller curves, 20 to 200 uA: R (ohm), n")
cases = (("diffusion", supply), ("image force", image),
         ("tunnelling", tunnelling),
         ("product of all three factors", lambda p: supply(p) * image(p) * tunnelling(p)))
for name, factor in cases:
    r_fit, n_fit = line_fit(*fuller_curve(factor))
    assert abs(r_fit / R - 1) < 0.10 and abs(n_fit / n - 1) < 0.25
    print(f"  {name}: {r_fit:.2f}, {n_fit:.4f}")

# Self-heating: disc source on a thick glass substrate
R_thermal = 1 / (4 * glass_conductivity * np.sqrt(area / np.pi))


def saturation_at(temp):
    return I0 * (temp / T)**2 * np.exp(q * phi0 / kB * (1 / T - 1 / temp))


I_heat = np.geomspace(20e-6, 200e-6, 801)
temp = np.full_like(I_heat, T)
for _ in range(30):
    V_heat = I_heat * R + n * kB * temp / q * np.log(I_heat / saturation_at(temp))
    new_temp = T + R_thermal * I_heat * V_heat
    change = np.max(abs(new_temp - temp))
    temp = new_temp
assert change < 1e-9
y_heat = np.gradient(V_heat, np.log(I_heat), edge_order=2)
s_heat, c_heat = np.polyfit(I_heat, y_heat, 1)
print(f"  self-heating: {s_heat:.2f}, {c_heat/vt:.4f}")
print(f"Thermal resistance {R_thermal:.0f} K/W, rise at 200 uA {temp[-1]-T:.2f} K")

# Temperature of use, solved afresh
hot = 350.0
a_hot, I0_hot = n * kB * hot / q, saturation_at(hot)
v_hot = np.linspace(0.35, 0.55, 21)
i_hot = np.array([solve_current(V, a_hot, I0_hot) for V in v_hot])
y_hot = np.array([log_derivative(V, 1e-3, a_hot, I0_hot) for V in v_hot])
s_hot, c_hot = np.polyfit(i_hot, y_hot, 1)
assert abs(c_hot / a - hot / T) < 0.005 and abs(s_hot / R - 1) < 0.005
print(f"At {hot:.0f} K: I0 {I0_hot*1e12:.0f} pA, intercept {c_hot*1e3:.3f} mV")
print(f"At {hot:.0f} K: slope {s_hot:.2f} ohm")

# Remaining conditions on the film
film_change = (width(psi_low) - width(psi_high)) / (q * donors * mobility * area)
assert width(psi0) < film and donors / Nc < 0.1
print(f"Donor density / band density of states {donors/Nc:.4f}")
print(f"Peak field at zero bias {field(psi0)*1e-8:.3f} MV/cm")
print(f"Depletion width at zero bias {width(psi0)*1e9:.1f} nm of {film*1e9:.0f} nm")
print(f"Film resistance change across window {film_change:.3f} ohm")
print("every check passed")
```

It prints:

```
Temperature 300 K, thermal voltage kT/e 25.852 mV
Input n 1.20, I0 10.0 pA, R 500 ohm
Input intercept nkT/e 31.022 mV
Current where IR = nkT/e: 62.04 uA
Exact check: V (V), I (A), numerical dV/dlnI (mV), straight line (mV)
  0.02  9.0541e-12  14.741  31.022
  0.10  2.4115e-10  29.787  31.023
  0.20  6.2971e-09  30.976  31.026
  0.50  4.6914e-05  54.480  54.480
  0.90  6.8094e-04  371.490  371.490
Readings 10 mV apart: V (V), I (uA), dV/dlnI (mV)
  0.46  19.955  41.026
  0.50  46.914  54.441
  0.54  87.934  74.891
  0.58  139.363  100.581
  0.62  197.675  129.735
Fitted slope 499.16 ohm, intercept 31.026 mV
Fitted n 1.2002, recovered I0 10.00 pA
Apparent n at 0.62 V if R is ignored: 5.02
With log10: slope 1149.4 ohm, intercept 71.44 mV
Zero-bias barrier 0.772 eV, band bending 0.671 eV
Band bending at 20 and 200 uA (constant prefactor): 0.295, 0.236 eV
Emission velocity 4.61e+06 cm/s
Diffusion velocity at 200 uA (constant prefactor) 8.65e+05 cm/s
Image lowering at 200 uA (constant prefactor) 36.5 meV
Tunnelling energy E00 3.18 meV
Lines fitted to fuller curves, 20 to 200 uA: R (ohm), n
  diffusion: 503.08, 1.2527
  image force: 501.26, 1.2417
  tunnelling: 500.74, 1.2339
  product of all three factors: 508.23, 1.3477
  self-heating: 495.13, 1.2016
Thermal resistance 4431 K/W, rise at 200 uA 0.55 K
At 350 K: I0 967 pA, intercept 36.191 mV
At 350 K: slope 500.00 ohm
Donor density / band density of states 0.0201
Peak field at zero bias 0.156 MV/cm
Depletion width at zero bias 86.1 nm of 200 nm
Film resistance change across window 0.038 ohm
every check passed
```
